# Memory function and continued-fraction line shape

## 1. Premises and conventions

- **P1.** A finite set of spins at fixed positions evolves under a time-independent Hermitian Hamiltonian $H$, with no spin–lattice relaxation. $H$ is written in the rotating frame and in angular-frequency units (energy divided by $\hbar$). The frequency $\omega$ is the offset from the Larmor frequency of the observed species $S$.
- **P2.** The initial state is $\rho(0)\propto 1+\eta S_x$. This is the high-temperature state after a $\pi/2$ pulse, to first order in the polarisation $\eta$. The signal is the expectation value of $S_x$.

Write $\langle X\rangle=\mathrm{Tr}\,X/\mathrm{Tr}\,1$. Since $S_x$ is traceless, the normalised free induction decay is

$$G(t)=\frac{\langle S_x(t)S_x\rangle}{\langle S_x^2\rangle},\qquad S_x(t)=e^{iHt}S_xe^{-iHt}.$$

Insert eigenstates $|\mu\rangle$ of $H$, with eigenvalues $E_\mu$. This defines the line shape $f$:

$$G(t)=\sum_{\mu\nu}\frac{|\langle\mu|S_x|\nu\rangle|^2}{\mathrm{Tr}\,S_x^2}\,e^{i(E_\mu-E_\nu)t}=\int_{-\infty}^{\infty}f(\omega)\,e^{i\omega t}\,d\omega .\tag{1}$$

The weights are non-negative, sum to one and are symmetric in $\mu,\nu$. Hence $f$ is a normalised, even density, $G$ is real and even, and the odd moments vanish. The even moments are

$$M_{2k}=\int\omega^{2k}f(\omega)\,d\omega=(-1)^k\,G^{(2k)}(0).\tag{2}$$

Laplace transforms carry a tilde: $\tilde G(s)=\int_0^\infty e^{-st}G(t)\,dt$, with $\mathrm{Re}\,s>0$. From (1), $\tilde G(s)=\int f(\omega')\,d\omega'/(s-i\omega')$. At $s=\delta+i\omega$ the real part of the kernel is $\delta/[\delta^2+(\omega-\omega')^2]$, which tends to $\pi$ times a delta function as $\delta\to0^+$. So

$$f(\omega)=\frac1\pi\lim_{\delta\to0^+}\mathrm{Re}\,\tilde G(\delta+i\omega).\tag{3}$$

"Half-width" means the offset at which $f$ has fallen to $f(0)/2$.

## 2. The dynamics as a chain

The Hermitian operators form a real vector space with scalar product $(A,B)=\langle AB\rangle$ and norm $\|A\|=(A,A)^{1/2}$. Define

$$\mathcal DA=i[H,A].$$

$\mathcal D$ maps Hermitian operators to Hermitian operators, and $S_x(t)=e^{\mathcal Dt}S_x$. Cyclic invariance of the trace gives

$$(A,\mathcal DB)=-(\mathcal DA,B),\qquad\text{hence}\qquad(A,\mathcal DA)=0.\tag{4}$$

Start from $A_0=S_x/\|S_x\|$, with $v_0=0$ and $A_{-1}=0$. Generate further operators by

$$R_n=\mathcal DA_n+v_nA_{n-1},\qquad v_{n+1}=\|R_n\|,\qquad A_{n+1}=R_n/v_{n+1}.$$

**Claim: the $A_n$ are orthonormal.** Suppose that $A_0,\dots,A_n$ are.

1. $(A_n,R_n)=0$, by (4) and because $A_n$ is orthogonal to $A_{n-1}$.
2. For $m<n$, (4) and the recursion give $(A_m,\mathcal DA_n)=-(v_{m+1}A_{m+1}-v_mA_{m-1},A_n)=-v_n\delta_{m,n-1}$.
3. The second term of $R_n$ contributes $+v_n\delta_{m,n-1}$, so $(A_m,R_n)=0$.

Thus $A_{n+1}$ is a unit vector orthogonal to its predecessors, which completes the induction. The space has finite dimension, so some $R_N$ vanishes and the chain ends at site $N$.

The recursion can be read as the action of $\mathcal D$:

$$\mathcal DA_n=v_{n+1}A_{n+1}-v_nA_{n-1}.\tag{5}$$

The span of the $A_n$ is therefore invariant, and we may expand $e^{\mathcal Dt}A_0=\sum_nc_n(t)A_n$. Differentiate, use (5) and compare coefficients:

$$\dot c_n=v_nc_{n-1}-v_{n+1}c_{n+1},\qquad c_n(0)=\delta_{n0},\qquad c_0=G.\tag{6}$$

The many-spin problem has become a chain with nearest-neighbour couplings $v_1,v_2,\dots$, and $G$ is the amplitude left on its first site.

## 3. The memory equation

Write (6) as $\dot{\mathbf c}=T\mathbf c$. The matrix $T$ is real and antisymmetric, with $T_{n+1,n}=v_{n+1}=-T_{n,n+1}$. Let $T_n$ be $T$ with sites $0,\dots,n-1$ deleted, and define the return amplitude of this shortened chain:

$$G_n(t)=\left[e^{T_nt}\right]_{nn},\qquad G_0=G.$$

The matrix $e^{T_nt}$ is orthogonal. Hence $|G_n|\le1$, and $\tilde G_n(s)$ exists for $\mathrm{Re}\,s>0$.

Split off site 0. The remaining amplitudes $\mathbf c'=(c_1,c_2,\dots)$ obey

$$\dot{\mathbf c}'=T_1\mathbf c'+v_1G(t)\,\mathbf e_1,\qquad\mathbf c'(0)=0,$$

where $\mathbf e_1$ is the unit vector on site 1. Variation of constants solves this linear equation. Its component on site 1 is

$$c_1(t)=v_1\int_0^tG_1(t-t')\,G(t')\,dt'.$$

Insert this in the first of equations (6), $\dot G=-v_1c_1$:

$$\boxed{\;\frac{dG}{dt}=-\int_0^tK(t-t')\,G(t')\,dt',\qquad K(t)=v_1^2\,G_1(t).\;}\tag{7}$$

$K$ is the **memory function**. Equation (7) follows from P1 and P2 with no further assumption.

## 4. The continued fraction

The argument of Section 3 applies to the chain that starts at any site $n$:

$$\dot G_n=-v_{n+1}^2\int_0^tG_{n+1}(t-t')\,G_n(t')\,dt',\qquad G_n(0)=1.$$

Under the Laplace transform the derivative becomes $s\tilde G_n-1$ and the convolution becomes a product. Therefore

$$\tilde G_n(s)=\frac1{s+v_{n+1}^2\tilde G_{n+1}(s)}.\tag{8}$$

Iterate from $n=0$:

$$\boxed{\;\tilde G(s)=\frac1{s+\tilde K(s)}=\cfrac1{s+\cfrac{v_1^2}{s+\cfrac{v_2^2}{s+\cfrac{v_3^2}{s+\cdots}}}}\;}\tag{9}$$

For a finite chain the fraction ends with $\tilde G_N=1/s$.

### Coefficients from moments

Apply (4) $k$ times to $G^{(2k)}(0)=(A_0,\mathcal D^{2k}A_0)$. With (2) this gives

$$M_{2k}=\|\mathcal D^kA_0\|^2.\tag{10}$$

Repeated use of (5) yields

$$\mathcal DA_0=v_1A_1,\qquad\mathcal D^2A_0=v_1v_2A_2-v_1^2A_0,$$

$$\mathcal D^3A_0=v_1v_2v_3A_3-v_1(v_1^2+v_2^2)A_1.$$

By orthonormality,

$$M_2=v_1^2,\qquad M_4=v_1^2(v_1^2+v_2^2),\qquad M_6=v_1^2\left[(v_1^2+v_2^2)^2+v_2^2v_3^2\right].$$

Invert the first two:

$$\boxed{\;v_1^2=M_2,\qquad v_2^2=\frac{M_4}{M_2}-M_2.\;}\tag{11}$$

Two consequences follow.

- $\mathcal D^kA_0$ reaches no further than site $k$. So $v_1,\dots,v_k$ fix $M_2,\dots,M_{2k}$, whatever the later couplings are.
- $G_1$ is the return amplitude of a chain whose first coupling is $v_2$. Its second moment is therefore $v_2^2$, and

$$K(t)=M_2\left(1-\tfrac12v_2^2t^2+\cdots\right).\tag{12}$$

Thus $M_2$ sets the height of the memory function, and $M_4$ then sets its initial curvature.

### Closure

By (1), a finite system has a spectrum of discrete lines. A continuous line needs one more premise.

- **P3 (closure).** The first few $v_n$ keep their values, and the rest are replaced by a prescribed infinite sequence. This prescribes $K(t)$, and $G$ is then the solution of (7). The moments fixed by the retained couplings are preserved.

Write the boundary value of $\tilde K$ as $\tilde K(i\omega)=K_c-iK_s$, where

$$K_c(\omega)=\int_0^\infty K(t)\cos\omega t\,dt,\qquad K_s(\omega)=\int_0^\infty K(t)\sin\omega t\,dt.$$

Then (9) gives $\tilde G(i\omega)=1/[K_c+i(\omega-K_s)]$. Wherever this denominator is non-zero, (3) becomes

$$f(\omega)=\frac1\pi\,\frac{K_c(\omega)}{K_c(\omega)^2+[\omega-K_s(\omega)]^2}.\tag{13}$$

## 5. Equal couplings

Take $v_n=v$ for all $n\ge1$. By (11), $M_2=v^2$ and $M_4=2M_2^2$.

Deleting the first site leaves the same chain, so $\tilde G_1=\tilde G$. Equation (8) becomes the quadratic $v^2\tilde G^2+s\tilde G-1=0$. The condition $G(0)=1$ requires $\tilde G\to1/s$ at large $s$, which selects the root

$$\tilde G(s)=\frac{\sqrt{s^2+4v^2}-s}{2v^2}.\tag{14}$$

At $s=i\omega$ the square root is real for $|\omega|<2v$ and imaginary for $|\omega|>2v$. By (3) the line is a semi-ellipse:

$$f(\omega)=\frac{\sqrt{4v^2-\omega^2}}{2\pi v^2}\quad(|\omega|\le2v),\qquad f(\omega)=0\quad(|\omega|>2v).$$

Its half-width is $\sqrt3\,v$. To return to the time domain, put $\omega=2v\cos\varphi$ in (1):

$$G(t)=\frac2\pi\int_0^\pi\sin^2\varphi\,\cos(2vt\cos\varphi)\,d\varphi.$$

Poisson's integral for the Bessel function is $J_1(z)=(z/\pi)\int_0^\pi\sin^2\varphi\,\cos(z\cos\varphi)\,d\varphi$. With $z=2vt$,

$$\boxed{\;G(t)=\frac{J_1(2vt)}{vt}.\;}\tag{15}$$

The decay oscillates, changing sign at the positive zeros of $J_1$. Here $K=v^2G$, so memory and signal decay on the same time scale.

## 6. Gaussian memory

Now keep both $v_1$ and $v_2$, and take $K$ to be Gaussian. Equation (12) fixes both of its parameters:

$$K(t)=M_2\,e^{-v_2^2t^2/2}.\tag{16}$$

**This is a closure in the sense of P3.** Choose $v_{n+1}=\sqrt n\,v_2$ for $n\ge1$. The functions

$$g_n(t)=\frac{(v_2t)^n}{\sqrt{n!}}\,e^{-v_2^2t^2/2}$$

satisfy $g_n(0)=\delta_{n0}$ and, by direct differentiation, $\dot g_n=v_2(\sqrt n\,g_{n-1}-\sqrt{n+1}\,g_{n+1})$. These are the equations of the chain $T_1$, with $g_n$ on site $n+1$. Hence $G_1=g_0$, which is (16). The closure preserves $M_2$ and $M_4$ and imposes $v_3^2=2v_2^2$.

### The line for any ratio of moments

Define the area of the memory function and a dimensionless parameter:

$$\Gamma=\int_0^\infty K\,dt=\sqrt{\frac\pi2}\,\frac{M_2}{v_2},\qquad\epsilon=\frac{v_1^2}{v_2^2}=\frac{M_2^2}{M_4-M_2^2}.\tag{17}$$

In $K_c$ and $K_s$ substitute $z=v_2t/\sqrt2$ and $x=\omega/(\sqrt2\,v_2)$, so that $\omega t=2xz$. The cosine transform is a Gaussian integral, and the sine transform is Dawson's integral $F$:

$$\kappa_c\equiv\frac{K_c}\Gamma=e^{-x^2},\qquad\kappa_s\equiv\frac{K_s}\Gamma=\frac2{\sqrt\pi}F(x),$$

$$F(x)=\int_0^\infty e^{-z^2}\sin2xz\,dz=x-\tfrac23x^3+\cdots.$$

Measure the offset in units of $\Gamma$, with $y=\omega/\Gamma$. By (17), $x=\tfrac12\sqrt\pi\,\epsilon y$. Since $\kappa_c>0$, equation (13) holds at every offset:

$$\Gamma f=\frac1\pi\,\frac{\kappa_c}{\kappa_c^2+(y-\kappa_s)^2}.\tag{18}$$

At the centre $\kappa_c=1$ and $\kappa_s=0$, so $f(0)=1/(\pi\Gamma)$ for any $\epsilon$.

### The limit $M_4\gg M_2^2$

This is the limit $\epsilon\to0$. At fixed $y$,

$$\kappa_c=1+O(\epsilon^2),\qquad\kappa_s=\epsilon y+O(\epsilon^3).$$

Hence $\Gamma f\to1/[\pi(1+y^2)]$. The line becomes a Lorentzian, whose half-width follows from (11) and (17):

$$\boxed{\;f(\omega)\to\frac1\pi\,\frac\Gamma{\Gamma^2+\omega^2},\qquad\Gamma=\sqrt{\frac\pi2}\;\frac{M_2^{3/2}}{(M_4-M_2^2)^{1/2}}.\;}\tag{19}$$

**Time domain.** Both (18) and its limit are normalised, non-negative densities in $y$. By Scheffé's lemma, pointwise convergence of such densities implies that the integral of their absolute difference tends to zero. By (1), $G(t)-e^{-\Gamma t}$ then tends to zero uniformly for $t\ge0$.

**Separation of scales.** From (17),

$$\frac\Gamma{v_2}=\sqrt{\frac\pi2}\,\epsilon,\qquad\frac\Gamma{\sqrt{M_2}}=\sqrt{\frac{\pi\epsilon}2}.$$

For small $\epsilon$ the memory time $1/v_2$ is short compared with the decay time $1/\Gamma$, and the line is narrow compared with its root-mean-square width.

**Half-width at finite $\epsilon$.** Set (18) equal to $1/(2\pi)$ and solve for $y-\kappa_s$:

$$y=\kappa_s+\sqrt{1-(1-\kappa_c)^2}.\tag{20}$$

The square root is $1+O(\epsilon^4)$, so $y=\epsilon y+1+O(\epsilon^3)$. The half-width is therefore

$$\omega_{1/2}=\Gamma\left[\frac1{1-\epsilon}+O(\epsilon^3)\right].\tag{21}$$

**Wings.** For $|\omega|\to\infty$ at fixed $\epsilon$, both $\kappa_c$ and $\kappa_s$ vanish, and (18) gives $f\simeq\Gamma e^{-\omega^2/2v_2^2}/(\pi\omega^2)$. The Lorentzian tail is cut off at offsets of order $v_2$. This keeps $M_2$ and $M_4$ finite.

### Dependence on the closure

Keep $v_1$ and $v_2$ again, but set $v_n=v_2$ for all $n\ge2$. Then $\tilde G_1$ is (14) with $v=v_2$. For $|\omega|<2v_2$,

$$K_c=\frac{M_2}{v_2}\sqrt{1-\frac{\omega^2}{4v_2^2}},\qquad K_s=\frac{\epsilon\,\omega}2.$$

At fixed $\omega v_2/M_2$ and $\epsilon\to0$, equation (13) again gives a Lorentzian, now of half-width

$$\Gamma'=\frac{M_2}{v_2}=\sqrt{\frac2\pi}\;\Gamma.\tag{22}$$

The two closures share $M_2$, $M_4$ and the scaling of the width with $M_2/v_2$. The prefactor $\sqrt{\pi/2}$ in (19) belongs to the Gaussian assumption.

## 7. A spin coupled to a bath with flip-flops

- **P4.** One spin $S=\tfrac12$ is coupled to spins $I_j=\tfrac12$ of another species. The static field is strong, and $H$ is the secular part of the dipolar interaction. Couplings between $S$ spins are omitted.

In the frame rotating at both Larmor frequencies,

$$H=S_zB+H_{II},\qquad B=\sum_jb_jI_{jz},$$

$$H_{II}=\sum_{j<k}d_{jk}\left[I_{jz}I_{kz}-\tfrac12(I_{jx}I_{kx}+I_{jy}I_{ky})\right].$$

$B$ is the local field at $S$. The transverse part of $H_{II}$ is the flip-flop term, which exchanges antiparallel $I$ spins. In SI units,

$$b_j=\frac{\mu_0}{4\pi}\hbar\gamma_I\gamma_S\frac{1-3\cos^2\theta_j}{r_j^3},\qquad d_{jk}=\frac{\mu_0}{4\pi}\hbar\gamma_I^2\frac{1-3\cos^2\theta_{jk}}{r_{jk}^3}.$$

Here $\gamma_I,\gamma_S$ are the gyromagnetic ratios, $r$ is the length of the internuclear vector and $\theta$ is its angle to the field.

**Commutators.** $H_{II}$ commutes with the $S$ operators. With $[S_z,S_x]=iS_y$ and $[S_z,S_y]=-iS_x$,

$$\mathcal DS_x=-S_yB,\qquad\mathcal D^2S_x=-S_xB^2-S_y\dot B,\qquad\dot B\equiv i[H_{II},B].$$

The two terms of $\mathcal D^2S_x$ are orthogonal because $\mathrm{Tr}\,S_xS_y=0$. By (10),

$$M_2=\langle B^2\rangle,\qquad M_4=\langle B^4\rangle+\langle\dot B^2\rangle.$$

**Static terms.** Under the trace the $I_{jz}$ are independent variables with equally likely values $\pm\tfrac12$. A product survives when each index occurs an even number of times, so

$$\langle B^2\rangle=\tfrac14\sum_jb_j^2,\qquad\langle B^4\rangle=\tfrac1{16}\sum_jb_j^4+\tfrac3{16}\sum_{j\ne k}b_j^2b_k^2=3M_2^2-\tfrac18\sum_jb_j^4.$$

**Flip-flop term.** The $I_{jz}I_{kz}$ terms commute with $B$. For the others, use $[I_x,I_z]=-iI_y$ and $[I_y,I_z]=iI_x$:

$$\dot B=\tfrac12\sum_{j<k}d_{jk}(b_j-b_k)(I_{jx}I_{ky}-I_{jy}I_{kx}).$$

Operators of different pairs are orthogonal, and each operator in the last bracket has squared norm $2/16$. Hence $\langle\dot B^2\rangle=\tfrac1{32}\sum_{j<k}d_{jk}^2(b_j-b_k)^2$, and

$$M_2=\tfrac14\sum_jb_j^2,\qquad M_4=3M_2^2-\tfrac18\sum_jb_j^4+\tfrac1{32}\sum_{j<k}d_{jk}^2(b_j-b_k)^2.\tag{23}$$

Flip-flops leave $M_2$ unchanged and raise $M_4$. A pair contributes when its two spins couple differently to $S$, since their exchange then changes $B$. Without flip-flops $M_4\le3M_2^2$, so in this system the limit of (19) requires them.

## 8. Illustration: a model of ¹⁰⁹Ag in AgF

Let $S$ stand for ¹⁰⁹Ag and $I$ for ¹⁹F. The spins of P4, the lattice and the following parameters are assumed, and the results are those of the model.

- The lattice is of rock-salt type, with assumed nearest-neighbour distance $a$ = 0.25 nm.
- The assumed gyromagnetic ratios are $|\gamma_I|/2\pi$ = 40 MHz/T and $|\gamma_S|/2\pi$ = 2 MHz/T. Their signs drop out of (23).
- The field lies along the cube axis $z$.

Put $S$ at the origin. The $I$ spins sit at $a\mathbf n$, where $\mathbf n$ is an integer vector with odd component sum. Separations between $I$ spins have even component sum. Define

$$u(\mathbf n)=\frac{n_x^2+n_y^2-2n_z^2}{|\mathbf n|^5},\qquad b_0=\frac{\mu_0\hbar|\gamma_I\gamma_S|}{4\pi a^3},\qquad d_0=\frac{\mu_0\hbar\gamma_I^2}{4\pi a^3}.$$

Up to a common sign of the $b_j$, we have $b_j=b_0u(\mathbf n_j)$ and $d_{jk}=d_0u(\mathbf n_j-\mathbf n_k)$. The scales are $b_0/2\pi$ = 339 Hz and $d_0/2\pi$ = 6.79 kHz.

Assume finite ranges for the couplings. Keep $b_j$ for the 62 sites whose components are at most 2 in magnitude. Keep $d_{jk}$ for separations whose components are at most 4 in magnitude; this includes every pair of those sites. Take the crystal large enough to contain all their coupling partners.

Four lattice sums are needed. The first two run over the coupled sites, the third over the separations and the fourth over ordered pairs of coupled sites.

| Sum | Value |
|---|---|
| $\sigma_2=\sum_ju(\mathbf n_j)^2$ | 12.21 |
| $\sigma_4=\sum_ju(\mathbf n_j)^4$ | 36.00 |
| $\sigma_d=\sum_{\mathbf n\ne0,\ \text{even}}u(\mathbf n)^2$ | 1.064 |
| $\sigma_\times=\sum_{j\ne k}u(\mathbf n_j-\mathbf n_k)^2u(\mathbf n_j)u(\mathbf n_k)$ | 0.803 |

Expanding the square in (23) gives $\sum_{j<k}d_{jk}^2(b_j-b_k)^2=b_0^2d_0^2W$, where $W=\sigma_2\sigma_d-\sigma_\times$ = 12.2. Thus

$$M_2=\tfrac14\sigma_2b_0^2,\qquad M_4=3M_2^2-\tfrac18\sigma_4b_0^4+\tfrac1{32}Wb_0^2d_0^2.$$

The ratio $M_4/M_2^2$ is 2.52 without the flip-flop term and 18.9 with it. That term supplies 92% of $v_2^2$. Equations (11), (17) and (19) give:

| Quantity | Value |
|---|---|
| $v_1/2\pi=\sqrt{M_2}/2\pi$ | 593 Hz |
| $v_2/2\pi$ | 2.51 kHz |
| $\epsilon$ | 0.0559 |
| $\Gamma/2\pi$ | 176 Hz |
| Memory time $1/v_2$ | 0.0635 ms |
| Decay time $1/\Gamma$ | 0.906 ms |

Solving (20) numerically gives $\omega_{1/2}/2\pi$ = 186 Hz. This exceeds the Lorentzian value by 5.9%, in agreement with (21). The closure of (22) gives the limiting width $\Gamma'/2\pi$ = 140 Hz from the same two moments.

For $|\gamma_I/\gamma_S|\to\infty$ the flip-flop term dominates $M_4$, and (19) tends to

$$\Gamma_\infty=\frac{\sqrt\pi}2\,\frac{\sigma_2^{3/2}}{\sqrt W}\,\frac{b_0^2}{d_0}.$$

Since $b_0^2/d_0=\mu_0\hbar\gamma_S^2/(4\pi a^3)$, this width is independent of $\gamma_I$: the mean-square local field $M_2$ and the memory rate $v_2$ both grow as $\gamma_I^2$. In the model, $\Gamma_\infty/2\pi$ = 184 Hz.

A Gaussian line with the same second moment, $f\propto e^{-\omega^2/2M_2}$, has half-width $\sqrt{2\ln2\,M_2}$, which corresponds to 698 Hz. With flip-flops and the Gaussian memory function, the model's silver line is narrower than this by a factor of 3.8.